The Mott-Gurney Law and Its Limits in High-k Films, part 2

How does the steady current injected into an insulating film depend on voltage V and thickness L, and when does the drift law hold? The film has permittivity ε and carrier mobility μ. V is the potential drop from the injecting contact at x = 0 to the collecting contact at x = L. Carriers of charge q (the elementary charge) are counted as positive; for electrons, the directions of field and current are reversed. E is the field, E₀ its value at the injecting contact, J the current density and n the carrier density.

For drift alone, without traps or background carriers, and with E₀ = 0,

J_MG = (9/8)εμV²/L³,  E(x) = (3V/2L)(x/L)^(1/2).  (33)

The mobile charge per area is 3εV/(2L), the transit time 4L²/(3μV), and the carrier density at the collecting contact 3εV/(4qL²). This current is the largest among steady drift solutions with a non-negative contact field. For general E₀,

V = (εμ/3J) {[E₀² + 2JL/(εμ)]^(3/2) − E₀³}.  (13)

A simulation of many moving charge sheets, in units with ε = μ = 1, tested both results; its output is in the final table.

With diffusion, at temperature T, with k Boltzmann's constant and V_T = kT/q,

J = qμnE − qμV_T dn/dx,  ε dE/dx = qn.  (34)

The scaled variables are

x = sL,  E = (V_T/L)F,  qn = (εV_T/L²)r,
J = (εμV_T²/L³)j,  V = V_T u.  (35)

With primes for derivatives with respect to s,

j = rF − r′,  F′ = r,  ∫₀¹ F ds = u.  (36)

Both contacts hold the density n_c, so r(0) = r(1) = r_c. For small u,

j ≈ 4k₀²u/[1 + sin(k₀)/k₀],  (40)

where 2k₀²/cos²(k₀/2) = r_c. For a very dense reservoir this tends to 4π²u, which equals the drift law j = 9u²/8 at the crossover u ≈ 35.

### The high-voltage limit

To see where drift dominates, insert the drift solution F = (2js)^(1/2) into j = FF′ − F″. The drift term FF′ equals j. The size of the diffusion term relative to it is

|F″|/j = (√2/4) j^(−1/2) s^(−3/2).  (42)

This ratio is one at s_d = (1/2)j^(−1/3), which varies as u^(−2/3) when j is proportional to u². The layer in which diffusion matters shrinks with rising voltage, but slowly.

There is a second condition. The contact must be able to supply the drift current at a field well below V/L. From J = qn_cμE₀, the contact field relative to the mean field is

E₀L/V = (9/8)εV/(qn_cL²) = 9u/(8r_c).  (43)

The Mott-Gurney law is thus an intermediate limit, with u far above the crossover value of about 35 and far below r_c. At a fixed contact density, raising the voltage far enough exhausts the reservoir.

### A titanium dioxide test capacitor

Consider electrons in a TiO₂ film with L = 100 nm, V = 5 V and temperature 300 K. The relative permittivity is 40 and the mobility is 0.1 cm²/Vs, both rough typical choices for a deposited film. The permittivity is 40 × 8.854×10⁻¹⁴ F/cm = 3.542×10⁻¹² F/cm, and

J_MG = 1.125 × 3.542×10⁻¹² × 0.1 × 5²/(10⁻⁵)³ A/cm²
= 9.96×10³ A/cm².  (44)

The mean field is 0.50 MV/cm and the field at the collecting contact is 0.75 MV/cm. The mobile charge is 2.66 μC/cm² and the transit time is 0.267 ns; their quotient returns the current in (44). The electron density at the collecting contact is 8.3×10¹⁷ cm⁻³.

At 200 nm and the same 5 V, the law gives 1.25×10³ A/cm², one eighth as much. At 200 nm and 10 V, which restores the mean field, it gives 4.98×10³ A/cm², one half of the original value.

### How much diffusion changes the example

Take contacts with n_c = 10²⁰ cm⁻³, as an idealized oxygen-deficient layer. A numerical solution of (36) first confirms the low-voltage result: at V = V_T the current is 1.003 times the value from (40). At higher voltages the ratio J/J_MG is 1.88 at 1 V, 1.22 at 5 V and 1.05 at 20 V. The last voltage tests the mathematical limit and is not a proposed operating point.

At 5 V the current is thus 1.21×10⁴ A/cm², or 22% above the drift law. This does not contradict the maximum found earlier, which was restricted to drift with a non-negative contact field. With diffusion, the field at the contact is reversed. It passes through zero 3.4 nm inside the film, and up to that plane diffusion carries electrons against the electrostatic force. Using L − 3.4 nm as the thickness in the drift law would raise the current by about 11%, so the displaced plane alone does not account for the correction.

With V and n_c fixed, the drift-diffusion currents at 100 and 200 nm give a thickness exponent of −2.96. The reason follows from (35) and (36): j depends on u and r_c, and r_c is proportional to n_cL². If n_cL² were held fixed, the exponent would be −3. At fixed n_c the thicker film has a denser reservoir on the scaled measure, and its ratio to the drift law is about 3% larger.

The contact density is the weak point of this calculation. For an effective mass equal to the free-electron mass, the effective density of conduction-band states is N_c = 2.5×10¹⁹ cm⁻³. The chosen n_c is four times larger, so the layers at both contacts are degenerate and the diffusion coefficient in (34) is inaccurate there. Away from these layers the drift solution gives a density of a few per cent of N_c, where the non-degenerate form is reasonable. Lowering n_c to N_c changes J/J_MG at 5 V from 1.22 to 1.16. This measures the sensitivity to contact density; it is not a bound on the error from degeneracy. Fermi-Dirac statistics at n_c = 10²⁰ cm⁻³, with the same mass and a constant mobility, shift the result the other way: J/J_MG becomes about 1.26, the zero-field plane moves to 4.1 nm, and the field at the collecting contact reaches about 1.0 MV/cm.

### Shallow traps

Let the film contain N_t traps per volume at a depth E_t below the conduction band, neutral when empty and holding one electron when filled. Electrons are captured at a rate Cn(N_t − n_t) and released at a rate CN₁n_t, where n_t is the trapped density and C a capture coefficient. With unit degeneracy, thermal equilibrium fixes

N₁ = N_c exp(−E_t/kT).  (45)

In a steady state capture and release balance, so

n_t = N_t n/(n + N₁).  (46)

Trapped electrons contribute to the space charge but not to the current. If n ≪ N₁, then n_t ≈ nN_t/N₁, and the free fraction is

θ = n/(n + n_t) = N₁/(N₁ + N_t).  (47)

Gauss's law becomes ε dE/dx = qn/θ. Hence qn = θε dE/dx, and the drift current is J = θεμE dE/dx. This is the trap-free equation with μ replaced by θμ, and its solution is

J = (9/8)θεμV²/L³.  (48)

For a rough N_t = 10¹⁹ cm⁻³ and E_t = 0.30 eV, θ = 2.29×10⁻⁵. Direct integration of Gauss's law with the full occupation (46), still without diffusion, gives J/J_MG = 2.30×10⁻⁵ at 0.05 V. That voltage lies far below the drift regime of a real film and serves to test (48) where the traps are nearly empty. At 5 V the ratio is 3.03×10⁻⁵, about 32% above θ. The increase follows from (46), because the free fraction (n + N₁)/(n + N₁ + N_t) rises as the traps fill.

In this drift-only calculation the example's current drops from 10⁴ A/cm² to 0.30 A/cm². The dense contacts of the diffusion example would also fill traps near both ends and raise the current, so the figure is an order of magnitude and not a prediction. Solving (34) with the trapped charge added to Gauss's law gives about 0.59 A/cm² for those contacts, with a field of 1.2 MV/cm at the collecting contact. Of the effects given numbers here, this is by far the largest. The inverse cube survives while θ is constant. Once filling matters, it need not, because at fixed voltage the injected density, and with it the filling, changes with thickness.

### Other effects at the example's voltage

**Background electrons.** A uniform thermal density n₀ would carry the ohmic current qn₀μV/L. For n₀ = 10¹⁷ cm⁻³ this is 8% of J_MG. The two currents do not simply add: with a fixed charge that neutralizes n₀, the drift current rises to first order by three quarters of the ohmic term, here 6%. The ratio varies as n₀L²/V, so thick films at low voltage are the most sensitive.

**Field-assisted hopping.** For hops of length h along the field, forward and backward rates change by the factors exp(±z), with z = qEh/(2kT). The mobility is then multiplied by sinh(z)/z. With h = 0.4 nm and the drift field in (33), this factor is 1.06 at the collecting contact and closer to one elsewhere.

**Breakdown and holes.** A rough breakdown field of 2 MV/cm puts the largest field of the drift solution, 0.75 MV/cm, at 38% of breakdown. With the dense contacts of the diffusion example, the field at the collecting contact rises to 0.93 MV/cm, or 47% of breakdown. For holes tunnelling from the collecting contact through a 3.0 eV triangular barrier, with the free-electron mass and a field of 0.75 MV/cm, the semiclassical transmission is about exp(−473). Thermal emission over the same barrier is far more likely, but its Boltzmann factor at 300 K is still only about exp(−116). Both figures support the single-carrier assumption for an ideal barrier; they do not exclude hole injection through defects.

**Heat.** The trap-free current dissipates J_MG V = 5.0×10⁴ W/cm². If all this heat had to cross the whole film to an ideal sink, with a rough thermal conductivity of 3 W/(m K), the temperature difference would be 17 K. This bounds the rise within the film for that current, but leaves out heating of the electrodes and substrate. It also leaves out feedback: with the activation energy used next, 17 K would multiply μ by 1.2, and the current and heating would rise with it. At an operating temperature of 358 K, a mobility activation energy of 0.10 eV would multiply μ by 1.9, with the prefactor held fixed.

### What the law says about a gate stack

The example is a thick test capacitor, not a transistor gate, whose high-k layer is a few nanometres thick. At 5 nm and 1 V, u is about 39. The same contact density gives r_c ≈ 44, because r_c has fallen by the factor (100/5)² = 400 from 1.75×10⁴. Neither u ≪ r_c nor a clear dominance of drift over diffusion is then satisfied, and the Mott-Gurney law should not be used.

Two cautions apply to real TiO₂ films. Their permittivity and mobility depend strongly on crystal phase and preparation, and J_MG changes in direct proportion to each. More seriously, defects can trap electrons. For the traps above, which are neutral when empty, the trap-free law overestimates the drift current by a factor of about 3×10⁴. That factor depends exponentially on trap depth and should not be transferred to another film.

Nor does it apply to an oxygen vacancy that acts as a simple donor, positive when empty and neutral when filled. In a neutral film the density of empty donors equals the free density, about (N₁N_t)^(1/2) = 4.8×10¹⁶ cm⁻³ for the same N_t and E_t. Only these empty donors can capture injected electrons. They are few beside the 8.3×10¹⁷ cm⁻³ at the collecting contact, so with a field-independent release rate such donors change the drift current in this example by only about 0.1%. A centre that is positive when empty has its barrier lowered by the field (the Poole-Frenkel effect), which this estimate omits. At 0.75 MV/cm the lowering is 0.10 eV if the relative permittivity 40 screens the centre, and the current rises by 3% or less. It is 0.26 eV for a roughly optical value of 6.5, and the current then rises by a factor of about 1.4 to 2.5, depending on whether the lowering is averaged over directions.

The contact matters too. By (43), the reservoir density in the trap-free example must be well above 9εV/(8qL²) = 1.2×10¹⁸ cm⁻³. If the contact density is N_c exp(−φ/kT), with φ the height of the injection barrier, equality is reached at φ ≈ 0.08 eV. The barrier must therefore be lower than this for the trap-free example to be space-charge-limited. Traps reduce the current, and with it the free density that the contact must supply, so they relax this limit. A contact with a substantially higher barrier controls the current itself, and the bulk law then gives no estimate of the leakage.

For a film with a known mobility, J_MG is a reference for trap-free bulk drift. Where diffusion is weak and μ and θ are constant, a space-charge-limited current shows the quadratic voltage dependence and the inverse cube at fixed voltage. Finding both, with evidence that the contact is not limiting, supports this simple form of the mechanism. Other exponents do not exclude space-charge limitation, because partly filled traps and diffusion change them. Even the ideal exponents leave μ and θ undetermined separately, because (48) contains their product. The numerical output following this section lists most of the values used here. In it, "anode" means the collecting contact, which is the anode when the carriers are electrons.

Table of computed values

```
Charge sheets: L=V=eps=mu=1 unless stated
current: 1.1248; law: 1.1250
thickness exponent: -3.0000
voltage exponent: 2.0000
anode field: 1.4999; middle field: 1.0606
transit time: 1.3322
current at contact field 0.5: 0.8054
formula at contact field 0.5: 0.8080
TiO2 example (rough material parameters)
thickness: 100 nm; voltage: 5.0 V
temperature: 300 K; kT/q: 0.02585 V
relative permittivity: 40
mobility: 0.10 cm2/Vs
Mott-Gurney current: 9.9610e+03 A/cm2
current by quadrature: 9.9610e+03 A/cm2
mean field: 0.500 MV/cm
anode field: 0.750 MV/cm
anode electron density: 8.290e+17 cm^-3
mobile charge: 2.6563 uC/cm2
transit time: 0.2667 ns
law at 200 nm, 5 V: 1.2451e+03 A/cm2
law at 200 nm, 10 V: 4.9805e+03 A/cm2
Drift-diffusion, equal contact densities
contact density: 1.00e+20 cm^-3
current/conductance at V=kT/q: 1.0033
J/J_MG at 1 V: 1.8759
J/J_MG at 5 V: 1.2193
J/J_MG at 20 V: 1.0547
current at 5 V: 1.2145e+04 A/cm2
zero-field plane at 5 V: 3.37 nm
thickness exponent, 100 to 200 nm: -2.9616
band density for mass m_e: 2.509e+19 cm^-3
J/J_MG with that contact density: 1.1607
Other neglected effects (rough inputs)
trap density: 1.0e+19 cm^-3; depth: 0.30 eV
trap-limited J/J_MG at 5 V: 3.0262e-05
empty-trap factor: 2.2897e-05
trap-limited J/J_MG at 0.05 V: 2.2954e-05
background density: 1.0e+17 cm^-3
background ohmic current/J_MG: 0.0804
anode density/band density: 0.0330
contact density/band density: 3.985
breakdown field: 2.0 MV/cm; anode fraction: 0.375
hop length: 0.4 nm; mobility factor: 1.057
hole barrier: 3.0 eV; mass: 1 m_e
hole tunnelling exponent: 473.3
thermal conductivity: 3.0 W/(m K)
film heating bound, ideal heat sink: 16.60 K
mobility activation energy: 0.10 eV
mobility factor at 358 K: 1.871
```
